## Collapse of {222} planes in quenched β Ti–Mo

**Problem.** A quenched Ti–Mo crystal is modelled as bcc β with the same average atom on every site and an assumed lattice parameter $a$ = 0.325 nm. A longitudinal wave with $\mathbf q=\frac{2\pi}{a}\,\frac23[111]$ displaces the (222) planes, numbered $n$ along [111], by

$$u_n=A\sin\!\left(\tfrac{2\pi n}{3}+\varphi\right),\qquad A\ge 0,$$

with $u_n>0$ along +[111]. The cell dimensions stay fixed. Ideal ω forms when planes 1 and 2 meet midway while plane 0 stays put.

The energy per atom relative to β is a polynomial in the wave, cut off at fourth order. Three assumptions complete the model:

- the cubic term favours ω;
- at equal energy of β and ω, the ω minimum lies at the ideal collapse;
- the barrier between them along the collapse path is then $B$ = 2 meV per atom.

Find (a) the plane shift and $A$, (b) the ω cell and number of variants, (c) the energy coefficients and the energy of anti-ω, the wave with reversed sign.

### (a) Displacements

The plane spacing is $d=a/(2\sqrt3)$ = 0.0938 nm.

**Predict:** how far must each of the two planes move?

Each moves $d/2=\sqrt3a/12$ = 46.9 pm, in opposite directions. With $\varphi=0$, $u_1=-u_2=\sqrt3A/2$, so

$$A_\omega=\frac{d}{\sqrt3}=\frac a6,$$

which is 54.2 pm.

### (b) Cell and variants

The shortest lattice vector within a plane is $a[1\bar10]$, and the pattern repeats after three planes:

- $a_\omega=\sqrt2\,a$ = 0.460 nm
- $c_\omega=3d=\frac{\sqrt3}{2}a$ = 0.281 nm
- $c_\omega/a_\omega=\sqrt3/(2\sqrt2)$ = 0.612

**Predict:** how many variants are there?

There are four ⟨111⟩ axes, and any of three planes can stay put ($\varphi=0,\pm2\pi/3$). That makes $4\times3=12$.

### (c) Energy

**Predict:** which cubic term survives the symmetry of β?

A lattice translation by one plane changes $\varphi$ by $2\pi/3$. Since $3\mathbf q=\frac{2\pi}{a}[222]$ is a reciprocal lattice vector, $3\varphi$ changes by $2\pi$, so $A^3\cos3\varphi$ and $A^3\sin3\varphi$ are both unchanged. Inversion through an atom of plane 0 sends $\varphi\to-\varphi$ and removes the sine. Hence

$$f=\frac r2A^2-\frac w3A^3\cos3\varphi+\frac v4A^4,\qquad w,v>0.$$

Symmetry permits the cubic term; the assumed sign $w>0$ selects ω ($\cos3\varphi=1$) over anti-ω ($\cos3\varphi=-1$).

**Predict:** does $A$ grow from zero continuously as $r$ falls?

For $\varphi=0$, completing the square gives

$$f=\frac v4A^2(A-A_*)^2+\frac{r-r_*}{2}A^2,\quad A_*=\frac{2w}{3v},\quad r_*=\frac{2w^2}{9v}.$$

For $r>r_*$, β has the lowest energy. For $r<r_*$, $f(A_*)<0$. At $r_*>0$, β is still a local minimum, so $A$ jumps from 0 to $A_*$: the transition is first order.

At $r_*$ the barrier lies at $A_*/2$, with $B=vA_*^4/64$. Setting $A_*=A_\omega$ gives, per atom,

- $v=64B/A_\omega^4$ = 1.49 × 10⁴ eV/nm⁴
- $w=\frac32vA_\omega$ = 1210 eV/nm³
- $r_*=\frac12vA_\omega^2$ = 21.8 eV/nm²

For anti-ω, $\varphi=\pi$ reverses the cubic term. At the same amplitude,

$$f_{\text{anti}}=\frac v4A_\omega^2(2A_\omega)^2=vA_\omega^4=64B,$$

or 128 meV per atom, whereas ω is level with β. Along $\varphi=\pi$ every term rises with $A$ at $r_*$, so anti-ω is not a minimum of this model.